# Helium Dispersion Coefficient from the Time-Dependent Hartree-Fock Polarizability

Hartree atomic units are used throughout. An electron has charge $-1$, so its dipole along $z$ is $-z$, and a field $\mathcal E(t)$ along $z$ adds $+\mathcal E(t)z$ to its energy. Nuclei are fixed and the theory is nonrelativistic.

## 1. Two oscillators

Replace each atom by a charge $q$ of mass $m$ bound isotropically with frequency $\omega_0$. A static field $\mathcal E$ displaces the charge by $q\mathcal E/(m\omega_0^2)$, so the polarizability is $\alpha_0=q^2/(m\omega_0^2)$. Put two such atoms a distance $R$ apart on the $z$ axis. The energy of one dipole in the field of the other is

$$V=\frac{\mu_x\mu_x'+\mu_y\mu_y'-2\mu_z\mu_z'}{R^3}.$$

For each direction let $t=1,1,-2$ be the coefficient in $V$. The equation of motion is

$$m\ddot x=-m\omega_0^2x-\frac{q^2t}{R^3}x',$$

and the same holds with $x$ and $x'$ exchanged. The combinations $x\pm x'$ decouple. Since $q^2/m=\alpha_0\omega_0^2$, their frequencies are $\omega_\pm=\omega_0\sqrt{1\pm s}$ with $s=\alpha_0t/R^3$.

Each mode has zero-point energy $\omega_\pm/2$. With $\sqrt{1\pm s}=1\pm s/2-s^2/8+\dots$, the linear terms cancel and one direction contributes

$$\tfrac12\omega_0\left(\sqrt{1+s}+\sqrt{1-s}-2\right)\simeq-\tfrac18\omega_0s^2 .$$

The three directions give $\sum t^2=6$. Writing the energy as $-C_6/R^6$,

$$C_6=\tfrac34\alpha_0^2\omega_0 .$$

The attraction is a lowering of zero-point energy; neither atom has a mean dipole.

**Check.** For $\alpha_0=1.3$ and $\omega_0=1$ the formula gives $0.75\times1.69=1.2675$. The full normal-mode energy at $R=20$, multiplied by $-R^6$, gives 1.2675 as well.

## 2. From oscillators to atoms

A real atom has many excitation energies $\omega_n$. In the field $\mathcal E\cos\omega t$ the first-order amplitude of state $n$ obeys $i\dot b_n=\omega_nb_n+z_{n0}\mathcal E\cos\omega t$, where $z$ now means the sum over electrons and the matrix elements are taken real. Its driven solution is

$$b_n=-\frac{\mathcal E z_{n0}}2\left(\frac{e^{-i\omega t}}{\omega_n-\omega}+\frac{e^{i\omega t}}{\omega_n+\omega}\right).$$

The induced dipole $-\sum_nz_{n0}(b_n+b_n^*)$ equals $\alpha(\omega)\mathcal E\cos\omega t$, with

$$\alpha(\omega)=\sum_n\frac{f_n}{\omega_n^2-\omega^2},\qquad f_n=2\omega_n|z_{n0}|^2 .$$

Now treat $V$ in second order for two like spherical atoms. A ground-state atom has no dipole, so both atoms must be excited. Summed over the sublevels of a level, products of different Cartesian components vanish and the three squares are equal. The weights again add to $1+1+4=6$:

$$C_6=6\sum_{mn}\frac{|z_{m0}|^2|z_{n0}|^2}{\omega_m+\omega_n}
=\frac32\sum_{mn}\frac{f_mf_n}{\omega_m\omega_n(\omega_m+\omega_n)} .$$

The second form uses $|z_{n0}|^2=f_n/(2\omega_n)$. To separate the two atoms, split into partial fractions and use $\int_0^\infty du/(a^2+u^2)=\pi/(2a)$:

$$\int_0^\infty\!\frac{du}{(a^2+u^2)(b^2+u^2)}
=\frac{\pi}{2(b^2-a^2)}\left(\frac1a-\frac1b\right)=\frac{\pi}{2ab(a+b)} .$$

The case $a=b$ follows by continuity. Hence $1/[ab(a+b)]$ is $2/\pi$ times the integral, and

$$C_6=\frac3\pi\int_0^\infty\alpha(iu)^2\,du ,$$

the Casimir-Polder formula. At imaginary frequency $\alpha(iu)=\sum_nf_n/(\omega_n^2+u^2)$ is smooth, so no resonance has to be integrated over.

**Limit.** For one oscillator $\alpha(iu)=\alpha_0\omega_0^2/(\omega_0^2+u^2)$. The integral with $a=b=\omega_0$ is $\pi/(4\omega_0^3)$, which returns $\tfrac34\alpha_0^2\omega_0$.

The formula needs $R$ large enough for negligible overlap and for the dipole term to dominate. It also needs $R$ small compared with the distance light travels in a time $1/\omega_n$, because $V$ is instantaneous.

## 3. Helium with one moving orbital

In time-dependent Hartree-Fock theory (TDHF) both helium electrons occupy the same orbital $\varphi(t)$, and each moves in the Coulomb field $J$ of the other:

$$i\dot\varphi=\big(h+J[|\varphi|^2]+\mathcal E(t)z\big)\varphi .$$

Let $\varphi_1$ be the ground orbital and $\varphi_a$ the empty ones, all real. They are eigenfunctions of the Fock operator $F=h+2J-K$, with energies $\varepsilon_1,\varepsilon_a$; on $\varphi_1$ the exchange operator $K$ acts like $J$. To first order write

$$\varphi=e^{-i\varepsilon_1t}\Big(\varphi_1+\sum_ac_a\varphi_a\Big).$$

A first-order component along $\varphi_1$ would be a phase and is dropped.

Project on $\varphi_a$, with $(pq|rs)=\iint\varphi_p\varphi_q(1)\,r_{12}^{-1}\varphi_r\varphi_s(2)$. There are two sources of coupling. First, since $h+J=F-J+K$, the static operator gives

$$\langle a|h+J|b\rangle=\varepsilon_a\delta_{ab}-(ab|11)+(a1|b1).$$

Second, the density changes by $\sum_b(c_b+c_b^*)\varphi_b\varphi_1$, which changes the Coulomb field and contributes $\sum_b(a1|b1)(c_b+c_b^*)$. Therefore

$$i\dot c=Ac+Bc^*+\mathcal E(t)z,$$
$$A_{ab}=(\varepsilon_a-\varepsilon_1)\delta_{ab}+2(a1|b1)-(ab|11),\qquad B_{ab}=(a1|b1),$$

where $z$ is now the vector $z_a=\langle a|z|1\rangle$. The terms $-(ab|11)+(a1|b1)$ from the static operator remove the interaction $J-K$ of the excited electron with itself, which the empty orbitals of $F$ contain. The conjugate amplitude enters because the field depends on the density, which is real.

**Limit.** If all two-electron integrals in $A$ and $B$ are dropped, $B=0$ and $A$ is diagonal, with the orbital energy differences as entries. Each amplitude then obeys the equation for $b_n$ in section 2.

## 4. Any closed shell

For several doubly occupied orbitals $i,j$, the amplitudes are $c_{ai}$. Mixing among occupied orbitals leaves the determinant unchanged up to a phase and is dropped. The density matrix for one spin changes by

$$\delta\rho(1,2)=\sum_{bj}\left[c_{bj}\varphi_b(1)\varphi_j(2)+c_{bj}^*\varphi_j(1)\varphi_b(2)\right].$$

Inserting this in $2J-K$ gives

$$\langle a|\delta F|i\rangle=\sum_{bj}\left[2(ai|bj)(c_{bj}+c_{bj}^*)-(ab|ij)c_{bj}-(aj|bi)c_{bj}^*\right].$$

The equation of motion keeps its form, with

$$A_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+2(ai|bj)-(ab|ij),$$
$$B_{ai,bj}=2(ai|bj)-(aj|bi).$$

**Limit.** For $i=j=1$ these are the helium matrices.

Take $\mathcal E(t)=\mathcal E\cos\omega t$ and $c=\tfrac12\mathcal E(Xe^{-i\omega t}+Ye^{i\omega t})$ with real $X,Y$. Matching the two exponentials gives

$$(A-\omega)X+BY=-z,\qquad BX+(A+\omega)Y=-z .$$

Define $M=A+B$ and $N=A-B$. The sum and the difference of the two equations are

$$M(X+Y)-\omega(X-Y)=-2z,\qquad N(X-Y)=\omega(X+Y).$$

The second gives $X-Y=\omega N^{-1}(X+Y)$. Substitution in the first gives $X+Y=-2[M-\omega^2N^{-1}]^{-1}z$. With two electrons per orbital the induced dipole is

$$-2z^T(c+c^*)=-2z^T(X+Y)\,\mathcal E\cos\omega t .$$

Therefore

$$\boxed{\alpha(\omega)=4z^T\left[M-\omega^2N^{-1}\right]^{-1}z}$$

**Check at $\omega=0$.** The formula gives 1.32245 for helium. Hartree-Fock calculations in a small static field, which use neither $A$ nor $B$, give 1.32245.

**Check at finite frequency.** A short pulse $\mathcal E(t)=\kappa\delta(t)$ multiplies the orbital by $e^{-i\kappa z}$. The subsequent dipole $\mu(t)$ of the nonlinear TDHF equation yields $\alpha(w)=\kappa^{-1}\int_0^\infty e^{iwt}\mu(t)\,dt$ for $\operatorname{Im}w>0$. In a small basis, propagation gives 0.69202 at $w=i$, and the formula gives 0.69204.

## 5. Poles, stability and Cauchy moments

Without a field put $c=x+iy$. The real and imaginary parts of $i\dot c=Ac+Bc^*$ are $\dot x=Ny$ and $\dot y=-Mx$, so $\ddot x=-NMx$. If $M$ and $N$ are positive definite, the motion is oscillatory. If $N$ is positive and $M$ has a negative eigenvalue, some motion grows exponentially and the linear response about this ground state loses its meaning. For helium in the main basis of section 8 both matrices are positive definite, with lowest eigenvalues 0.80 for $M$ and 0.79 for $N$. These two values depend on the basis, which has no diffuse $s$ functions.

With $N$ positive its square root exists, and

$$M-\omega^2N^{-1}=N^{-1/2}\left(N^{1/2}MN^{1/2}-\omega^2\right)N^{-1/2}.$$

The symmetric matrix $N^{1/2}MN^{1/2}$ has positive eigenvalues $\omega_n^2$ and orthonormal eigenvectors $Z_n$. Hence

$$\alpha(\omega)=\sum_n\frac{f_n}{\omega_n^2-\omega^2},\qquad f_n=4\left(z^TN^{1/2}Z_n\right)^2\ge0 .$$

TDHF thus has the pole structure of section 2, with approximate energies and strengths. Inserting its $\alpha(iu)$ in the Casimir-Polder integral defines the TDHF value of $C_6$.

Restrict $M$ and $N$ to the excitations that couple to $z$; others may have lower poles but do not enter $\alpha$. Below the first dipole pole $\omega_1$, factor out $M$ and expand the inverse as a geometric series:

$$\left[M(1-\omega^2M^{-1}N^{-1})\right]^{-1}=\sum_{k\ge0}\omega^{2k}(M^{-1}N^{-1})^kM^{-1}.$$

This gives the Cauchy moments,

$$\alpha(\omega)=\sum_{k\ge0}S(-2k-2)\,\omega^{2k},$$
$$S(-2k-2)=4z^T(M^{-1}N^{-1})^kM^{-1}z=\sum_n\frac{f_n}{\omega_n^{2k+2}} .$$

For helium in the main basis of section 8 (the last digits depend on the basis), $\omega_1=0.7975$, and

- $S(-2)=1.3225$, the static polarizability;
- $S(-4)=1.3861$;
- $S(-6)=1.7282$;
- $S(-8)=2.3456$.

**Check.** At $\omega=0.3$ four terms give $1.3225+0.1247+0.0140+0.0017=1.4629$. The full response is 1.4632. The series diverges for $|\omega|>\omega_1$, so it cannot be integrated term by term over all $u$ to obtain $C_6$.

## 6. The high-frequency limit

For large $u$, $\alpha(iu)\to S(0)/u^2$ with $S(0)=\sum_nf_n=4z^TNz$. At such frequencies the electrons should respond as free particles, which requires $S(0)=N_{\rm el}$, the number of electrons. TDHF satisfies this in a complete basis, as the following argument shows.

Multiply every occupied orbital by $e^{i\lambda z}$. Every product $\varphi_i^*\varphi_j$ at one point is unchanged, so the nuclear, Coulomb and exchange energies are unchanged, while each momentum is shifted by $\lambda$. Real orbitals have zero mean momentum, so the energy rises by $\lambda^2N_{\rm el}/2$.

Now compute the same rise from the Fock operator $F_\lambda$ of the shifted state. Because $d\varphi_i/d\lambda=iz\varphi_i$ and each orbital holds two electrons,

$$\frac{dE}{d\lambda}=4\operatorname{Im}\sum_i\langle\varphi_i|z\,G|\varphi_i\rangle,\qquad G=e^{-i\lambda z}F_\lambda e^{i\lambda z},$$

with unshifted $\varphi_i$ on the right. Insert a complete set between $z$ and $G$. Occupied states contribute the trace of a product of two Hermitian matrices, which is real and drops out. For empty states, to first order in $\lambda$,

$$G_{ai}=\lambda\left[i(\varepsilon_a-\varepsilon_i)z_{ai}+\langle a|\delta F|i\rangle\right].$$

Here $\lambda\,\delta F$ is the change of $F$ caused by the amplitudes $c=i\lambda z$. The bracket is therefore $Ac+Bc^*$ with $c=iz$, namely $i(A-B)z=iNz$. So $dE/d\lambda=4\lambda z^TNz$, and the energy rises by $2\lambda^2z^TNz$. Equating the two results,

$$S(0)=4z^TNz=N_{\rm el}.$$

**Check.** The helium basis gives $S(0)=2.0000$. Setting $B=0$ gives 2.17, and keeping only orbital energy differences gives 2.91. Both truncations change $N$, and so they break the rule. The rule tests only $N=A-B$ and says nothing about $M$. For helium $N_{ab}=\langle a|h+J|b\rangle-\varepsilon_1\delta_{ab}$ is the static operator alone, so freezing the Coulomb field, which sets $M=N$, still gives $S(0)=2$ while it raises the static polarizability to about 1.49.

## 7. Bracketing the integral with moments

Three moments already confine $C_6$. Write

$$\alpha(iu)=\sum_n\frac{f_n}{\omega_n^2}\,\frac{1}{1+u^2/\omega_n^2},$$

an average with positive weights whose sum is $S(-2)$. As a function of $1/\omega_n^2$ the last factor is convex, so its average is at least its value at the average argument, $S(-4)/S(-2)$. As a function of $\omega_n^2$ it is $\omega_n^2/(\omega_n^2+u^2)$, which is concave, so its average is at most its value at $S(0)/S(-2)$.

Both bounds are single-oscillator polarizabilities with static value $S(-2)$. Their squared frequencies are $S(-2)/S(-4)$ and $S(0)/S(-2)$. Section 1 then gives

$$\tfrac34S(-2)^2\sqrt{\frac{S(-2)}{S(-4)}}\;\le\;C_6\;\le\;\tfrac34S(-2)^{3/2}\sqrt{S(0)} .$$

For helium the left side is $0.75\times1.7489\times0.9768=1.281$, and the right side is $0.75\times1.5208\times1.4142=1.613$.

**Limit.** If one excitation carries all the strength, the two sides coincide.

## 8. Helium in numbers

The main basis has 78 Gaussian functions with $s$, $p$, $d$ and $f$ symmetry. Only $p$ orbitals enter the TDHF response: $z\varphi_1$ is a $p$ function, and the spherical ground state does not couple it to other angular momenta. A second basis, with $s$ and $p$ functions only but more of each, therefore tests the basis error.

The Casimir-Polder integral gives $C_6=1.3761$ in the main basis, and the double sum of section 2 gives the same number. The second basis gives 1.3757. Thus

$$C_6^{\rm TDHF}\approx1.376\ \text{a.u.}=0.822\ \text{eV Å}^6 .$$

The value lies inside the bracket. With $B=0$ one finds 1.55, and with orbital energy differences alone 1.12. The latter has too much total strength, hence a larger tail at high $u$ than TDHF, yet a smaller $C_6$. Its $\alpha(iu)$ must therefore lie below the TDHF one at lower $u$.

TDHF lets each electron follow the mean field of the other but not its instantaneous position. Full configuration interaction (full CI) includes that correlation within the chosen basis. Admitting orbitals up to angular momentum 1, 2 and 3 gives $C_6=1.437$, 1.462 and 1.463. The last step is small, which supports an accurate value of about 1.46. These numbers still omit the remaining basis error, relativity, nuclear motion and retardation.

Relative to full CI in the main basis, TDHF is low by 6.0% in $C_6$ and by 4.5% in the static polarizability. A uniform 4.5% deficit in $\alpha(iu)$ would lower its square, and so $C_6$, by $1-0.955^2\approx8.8\%$. The deficit is not uniform:

| $u$ | TDHF $\alpha(iu)$ | full CI $\alpha(iu)$ | deficit |
|---|---|---|---|
| 0 | 1.322 | 1.385 | 4.5% |
| 0.5 | 1.057 | 1.093 | 3.3% |
| 1 | 0.684 | 0.697 | 1.7% |
| 2 | 0.306 | 0.308 | 0.4% |

The sum rule forces the deficit to vanish as $u\to\infty$, where both curves approach $2/u^2$ apart from a small basis error. It does not fix how fast this happens: at $u=2$ the product $u^2\alpha(iu)$ is only about 1.2, so the close agreement there is a computed result and does not follow from the sum rule alone. Correlation mainly changes the slow response here, and the integral dilutes that error with frequencies at which TDHF does better.

Two different quantities happen to be close to 1.38: the TDHF $C_6$ and the full CI static polarizability. The TDHF static polarizability is 1.32. The numerical check computes all three separately.

## Computed results

```
Helium, Hartree atomic units unless stated
basis functions, main / larger s,p set: 78 / 50
HF energy, main / larger set: -2.861503 / -2.861663
1s orbital energy: -0.91790
lowest eigenvalue of A+B / A-B: 0.8025 / 0.7870
first dipole pole of TDHF: 0.7975
static alpha, TDHF / finite field: 1.32245 / 1.32245
static alpha, TDHF, larger set: 1.32226
S(-2), matrix / contour: 1.32245 / 1.32245
S(-4), matrix / contour: 1.38607 / 1.38607
S(-6), matrix / contour: 1.72824 / 1.72824
S(-8), matrix / contour: 2.34559 / 2.34559
alpha(0.3), full / four moments: 1.46316 / 1.46290
S(0), TDHF / B=0 / uncoupled: 2.0000 / 2.1727 / 2.9082
small basis alpha(0.0+1.0j), real time / formula: 0.69202+0.00000j / 0.69204+0.00000j
small basis alpha(0.5+0.6j), real time / formula: 0.92985+0.47073j / 0.92987+0.47075j
oscillator pair: alpha 1.3, frequency 1.0, distance 20.0
oscillator C6, zero-point / integral: 1.26750 / 1.26750
C6 TDHF, integral / double sum: 1.37612 / 1.37612
C6 TDHF, larger set: 1.37567
C6 TDHF, larger set, in eV angstrom^6: 0.8220
C6 moment bracket, lower / upper: 1.2812 / 1.6130
C6 with B=0 / uncoupled: 1.5513 / 1.1184
full CI, l<=1: energy -2.90033, static alpha 1.3688, C6 1.4374
full CI, l<=2: energy -2.90243, static alpha 1.3837, C6 1.4616
full CI, l<=3: energy -2.90287, static alpha 1.3846, C6 1.4632
full CI S(0), l<=3: 2.0006
C6 shortfall of TDHF against full CI: 5.95 percent
alpha(i0.0), TDHF / full CI: 1.32245 / 1.38462, shortfall 4.49 percent
alpha(i0.5), TDHF / full CI: 1.05685 / 1.09276, shortfall 3.29 percent
alpha(i1.0), TDHF / full CI: 0.68446 / 0.69660, shortfall 1.74 percent
alpha(i2.0), TDHF / full CI: 0.30616 / 0.30752, shortfall 0.44 percent
alpha(i4.0), TDHF / full CI: 0.10233 / 0.10234, shortfall 0.01 percent
```
